# Ten Missing Trap Events: Chance or Defect Volatility?: verification in Python

```python
# Result under test: a trap charged with probability p = 0.8 in each independent
# stress pulse is absent in ten specified consecutive pulses with probability
# (1-p)**10 = 1.024e-7. Rare dormancy explains such a run far better than chance.
# q: miss probability; tau_c, tau_e: capture and emission times; a, b: probabilities
# per pulse of becoming dormant and of reviving. Device parameters are rough values.
from itertools import product
from math import comb, exp, log, sqrt, pi
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.stats import beta, binom, norm

rng = np.random.default_rng(12345)
p, n = 0.8, 10
q = 1 - p
t_stress, tau_e = 0.010, 0.5              # s
t_delay, t_end = 0.001, 10.0             # s after the end of stress
tau_c = t_stress / log(1 / q)
chance = q**n


def simulate_absences(pulses, ts, tc, te, first, last, runs):
    """Sample capture and emission times; return fraction with no visible step."""
    charged = np.zeros(runs, dtype=bool)
    absent = np.ones(runs, dtype=bool)
    for _ in range(pulses):
        charged |= rng.exponential(tc, runs) < ts
        emission = rng.exponential(te, runs)
        absent &= ~(charged & (emission > first) & (emission <= last))
        charged &= emission > last
    return absent.mean()


def absence_with_memory(pulses, capture, te, first, last):
    """Probability of no visible step, starting neutral, with carried charge."""
    early = 1 - exp(-first / te)
    late = exp(-last / te)
    miss = np.array([[1 - capture + capture * early, capture * late],
                     [early, late]])
    return np.linalg.matrix_power(miss, pulses)[0].sum()


def agrees(sampled, expected, runs):
    return abs(sampled - expected) < 5 * sqrt(expected * (1 - expected) / runs)


# Event-time sampling tests the capture law and multiplication over pulses.
runs = 400000
for pulses in (1, 2, 3, 4):
    sampled = simulate_absences(pulses, t_stress, tau_c, tau_e, 0, np.inf, runs)
    assert agrees(sampled, q**pulses, runs)
# Short windows make early emission and carried charge important in this test.
sampled = simulate_absences(3, t_stress, tau_c, 1.0, 0.2, 1.0, runs)
assert agrees(sampled, absence_with_memory(3, p, 1.0, 0.2, 1.0), runs)
assert abs(chance / 1.024e-7 - 1) < 1e-10


def run_probability(total, length, miss):
    """Exact probability of at least one run, tracking current run length."""
    state = np.zeros(length)
    state[0] = 1
    found = 0.0
    for _ in range(total):
        found += state[-1] * miss
        new = np.zeros(length)
        new[0] = state.sum() * (1 - miss)
        new[1:] = state[:-1] * miss
        state = new
    return found


enumerated = 0.0
for sequence in product((0, 1), repeat=12):
    if "000" in "".join(map(str, sequence)):
        enumerated += p**sum(sequence) * q**(12 - sum(sequence))
assert abs(enumerated - run_probability(12, 3, q)) < 1e-12
record, traps = 1000, 10
run_exact = run_probability(record, n, q)
run_bound = chance * (1 + (record - n) * p)
assert run_exact <= run_bound * (1 + 1e-10)
assert abs(run_exact / run_bound - 1) < 0.001

# Predictive probability when p is known only from earlier pulses.
prior_pulses, hits = 100, 80
predictive = 1.0
for i in range(n):
    predictive *= (prior_pulses - hits + 1 + i) / (prior_pulses + 2 + i)
density = beta(hits + 1, prior_pulses - hits + 1)
integral = quad(lambda x: (1 - x)**n * density.pdf(x), 0, 1,
                points=[0.6, 0.7, 0.8], epsabs=1e-14, epsrel=1e-9)[0]
assert abs(integral / predictive - 1) < 1e-6
assert predictive > (1 - density.mean())**n

# Dormancy: matrix result against a sum over all hidden histories.
a, b = 0.001, 0.01
switch = np.array([[1 - a, a], [b, 1 - b]])
volatile = np.linalg.matrix_power(switch @ np.diag([q, 1.0]), n)[0].sum()
path_sum = 0.0
never_dormant = 0.0
for path in product((0, 1), repeat=n):
    weight, previous = 1.0, 0
    for state in path:
        weight *= switch[previous, state] * (q if state == 0 else 1.0)
        previous = state
    path_sum += weight
    if sum(path) == 0:
        never_dormant = weight
assert abs(path_sum / volatile - 1) < 1e-10
volatile_bound = a * (1 - b)**(n - 1)
assert volatile >= volatile_bound
chance_share = ((1 - a) * q)**n / volatile
assert abs(never_dormant / path_sum / chance_share - 1) < 1e-10
a_break_even = chance / (1 - b)**(n - 1)

# Observation losses and emission during stress.
memory_result = absence_with_memory(n, p, tau_e, t_delay, t_end)


def occupancy(tc, te, ts):
    kc, ke = 1 / tc, 1 / te
    return kc / (kc + ke) * (1 - exp(-(kc + ke) * ts))


stress_occupancy = occupancy(tau_c, tau_e, t_stress)
generator = np.array([[-1 / tau_c, 1 / tau_e], [1 / tau_c, -1 / tau_e]])
assert abs(expm(generator * t_stress)[1, 0] - stress_occupancy) < 1e-12
width, length, oxide = 150.0, 100.0, 2.2       # nm
field, depth = 7.0, 0.5                     # MV/cm, nm
noise = 0.1                                # mV
capacitance = 3.9 * const.epsilon_0 * width * length / oxide * 1e-9
step = const.e / capacitance * 1000
overlooked = norm.sf(step / (2 * noise))
gaussian = quad(lambda x: exp(-x*x/2) / sqrt(2*pi), step/(2*noise), np.inf)[0]
assert abs(gaussian / overlooked - 1) < 1e-5

# Drift of the capture time: temperature and trap-level shift.
temperature, activation = 400.0, 0.6       # K, eV
k_ev = const.k / const.e


def slowdown(drop_k, drop_v):
    thermal = activation / k_ev * (1/(temperature-drop_k) - 1/temperature)
    electric = depth * drop_v / oxide / (k_ev * temperature)
    return exp(thermal + electric)


def drift_absence(drop_k, drop_v):
    return exp(-n * t_stress / (tau_c * slowdown(drop_k, drop_v)))


level = 0.05
ratio = n * log(1 / q) / log(1 / level)
cooling = temperature - 1/(1/temperature + k_ev*log(ratio)/activation)
voltage_drop = log(ratio) * k_ev * temperature * oxide / depth
field_drop = 10 * voltage_drop / oxide
root_t = brentq(lambda x: drift_absence(x, 0) - level, 0, 100)
root_v = brentq(lambda x: drift_absence(0, x) - level, 0, 1)
assert abs(root_t - cooling) < 1e-6
assert abs(root_v - voltage_drop) < 1e-8
p_slow = 1 - level**(1 / n)
control = sum(comb(n, j) * p_slow**j * (1-p_slow)**(n-j) for j in range(8, n+1))
assert abs(control / binom.sf(7, n, p_slow) - 1) < 1e-9

# Single-pulse losses and small drifts together.
slow_capture = occupancy(tau_c * slowdown(1, 0.010), tau_e, t_stress)
in_window = exp(-t_delay / tau_e) - exp(-t_end / tau_e)
combined_miss = 1 - slow_capture * in_window * (1 - overlooked)
combined = combined_miss**n
assert chance < combined < 1e-5

print(f"Charging probability per pulse: {p:.2f}")
print(f"Miss probability per pulse: {q:.2f}")
print(f"Number of consecutive absences: {n}")
print(f"Ten-absence probability, chance alone: {chance:.4e}")
print(f"Stress pulse length: {t_stress*1000:.1f} ms")
print(f"Capture time: {tau_c*1000:.3f} ms")
print(f"Stress per pulse in capture times: {t_stress/tau_c:.4f}")
print(f"Total stress in capture times: {n*t_stress/tau_c:.3f}")
print(f"Record searched: {record} pulses; traps searched: {traps}")
print(f"Run anywhere in record, exact: {run_exact:.4e}")
print(f"Run anywhere in record, upper bound: {run_bound:.4e}")
print(f"Upper bound for all traps: {traps*run_bound:.4e}")
print(f"Earlier hits: {hits} in {prior_pulses} pulses")
print(f"Ten absences with uncertain p: {predictive:.4e}")
print(f"Dormancy probability a per pulse: {a:.4f}")
print(f"Revival probability b per pulse: {b:.4f}")
print(f"Ten absences, volatile model: {volatile:.4e}")
print(f"Lower bound, volatile model: {volatile_bound:.4e}")
print(f"Likelihood ratio, volatile to chance: {volatile/chance:.1f}")
print(f"Posterior share without dormancy: {chance_share:.4e}")
print(f"Value of a where lower bound equals chance: {a_break_even:.4e}")
print(f"Gate width, length: {width:.0f}, {length:.0f} nm")
print(f"Oxide thickness: {oxide:.1f} nm; trap depth: {depth:.1f} nm")
print(f"Stress field: {field:.1f} MV/cm")
print(f"Oxide voltage: {field*oxide/10:.2f} V")
print(f"Temperature: {temperature:.0f} K; activation energy: {activation:.2f} eV")
print(f"Emission time: {tau_e:.2f} s")
print(f"Readout delay: {t_delay*1000:.1f} ms; window end: {t_end:.1f} s")
print(f"Charge carried past window: {exp(-t_end/tau_e):.3e}")
print(f"Ten absences with delay and carried charge: {memory_result:.4e}")
print(f"Charging probability with stress emission: {stress_occupancy:.4f}")
print(f"Ten absences with stress emission: {(1-stress_occupancy)**n:.4e}")
print(f"Threshold step: {step:.3f} mV; noise of measured step height: {noise:.2f} mV")
print(f"Probability of overlooking a step: {overlooked:.3e}")
print(f"Ten absences with readout noise: {(1-p*(1-overlooked))**n:.4e}")
print(f"Ten absences after 1 K cooling: {drift_absence(1, 0):.4e}")
print(f"Ten absences after 10 mV oxide-voltage drop: {drift_absence(0, .01):.4e}")
print(f"Miss probability, losses and small drifts together: {combined_miss:.4f}")
print(f"Ten absences, losses and small drifts together: {combined:.4e}")
print(f"Chosen level for a plausible run: {level:.2f}")
print(f"Capture-time growth needed for that level: {ratio:.3f}")
print(f"Charging probability after that growth: {p_slow:.4f}")
print(f"Cooling needed for that growth: {cooling:.2f} K")
print(f"Oxide-voltage drop needed: {voltage_drop:.4f} V")
print(f"Field drop needed: {field_drop:.3f} MV/cm")
print(f"Equal control trap still gives at least 8 of 10: {control:.4e}")
print("PASS")
```

Printed output:

```
Charging probability per pulse: 0.80
Miss probability per pulse: 0.20
Number of consecutive absences: 10
Ten-absence probability, chance alone: 1.0240e-07
Stress pulse length: 10.0 ms
Capture time: 6.213 ms
Stress per pulse in capture times: 1.6094
Total stress in capture times: 16.094
Record searched: 1000 pulses; traps searched: 10
Run anywhere in record, exact: 8.1200e-05
Run anywhere in record, upper bound: 8.1203e-05
Upper bound for all traps: 8.1203e-04
Earlier hits: 80 in 100 pulses
Ten absences with uncertain p: 5.8293e-07
Dormancy probability a per pulse: 0.0010
Revival probability b per pulse: 0.0100
Ten absences, volatile model: 1.1475e-03
Lower bound, volatile model: 9.1352e-04
Likelihood ratio, volatile to chance: 11206.2
Posterior share without dormancy: 8.8348e-05
Value of a where lower bound equals chance: 1.1209e-07
Gate width, length: 150, 100 nm
Oxide thickness: 2.2 nm; trap depth: 0.5 nm
Stress field: 7.0 MV/cm
Oxide voltage: 1.54 V
Temperature: 400 K; activation energy: 0.60 eV
Emission time: 0.50 s
Readout delay: 1.0 ms; window end: 10.0 s
Charge carried past window: 2.061e-09
Ten absences with delay and carried charge: 1.1088e-07
Charging probability with stress emission: 0.7941
Ten absences with stress emission: 1.3700e-07
Threshold step: 0.681 mV; noise of measured step height: 0.10 mV
Probability of overlooking a step: 3.339e-04
Ten absences with readout noise: 1.0378e-07
Ten absences after 1 K cooling: 2.0355e-07
Ten absences after 10 mV oxide-voltage drop: 2.8596e-07
Miss probability, losses and small drifts together: 0.2439
Ten absences, losses and small drifts together: 7.4642e-07
Chosen level for a plausible run: 0.05
Capture-time growth needed for that level: 5.372
Charging probability after that growth: 0.2589
Cooling needed for that growth: 35.23 K
Oxide-voltage drop needed: 0.2550 V
Field drop needed: 1.159 MV/cm
Equal control trap still gives at least 8 of 10: 5.3846e-04
PASS
```
